# Second-order quadrupolar shift of sodium-23 and its separation at two fields: test program

```python
"""Second-order quadrupolar shift of the central NMR transition.

Result under test (fraction of the Larmor frequency nu0, powder mean):
  delta_Q = -(3/40)(CQ/nu0)^2 [I(I+1)-3/4](1+eta^2/3)/[I^2(2I-1)^2]
I: half-integer spin, at least 3/2;
CQ = e Q Vzz / h: quadrupole coupling;
eta: asymmetry of the field gradient; PQ = |CQ| sqrt(1+eta^2/3).
The independent road is exact diagonalization of the Zeeman plus
quadrupole Hamiltonian, with the field turned in the principal axes.
Two fields then separate the chemical shift delta_iso from delta_Q.
All frequencies are in MHz.
"""
import numpy as np


def spin_matrices(spin):
    m = np.arange(spin, -spin - 1, -1)
    raising = np.diag(np.sqrt(spin*(spin + 1) - m[1:]*(m[1:] + 1)), 1)
    ix = (raising + raising.T)/2
    iy = (raising - raising.T)/(2j)
    return ix.astype(complex), iy, np.diag(m).astype(complex)


def exact_shift(spin, cq, eta, larmor, directions):
    """Exact fractional shift of the central line per field direction."""
    ix, iy, iz = spin_matrices(spin)
    size = len(ix)
    quad = cq/(4*spin*(2*spin - 1))*(
        3*iz @ iz - spin*(spin + 1)*np.eye(size)
        + eta*(ix @ ix - iy @ iy))
    zeeman = -larmor*np.einsum('ka,aij->kij', directions,
                               np.array([ix, iy, iz]))
    levels = np.linalg.eigvalsh(zeeman + quad)
    return (levels[:, size//2] - levels[:, size//2 - 1])/larmor - 1


def formula_shift(spin, cq, eta, larmor):
    return (-3/40*(cq/larmor)**2*(spin*(spin + 1) - 0.75)
            * (1 + eta**2/3)/(spin**2*(2*spin - 1)**2))


# Powder quadrature: Gauss-Legendre in cos(theta), uniform in phi.
nodes, node_weights = np.polynomial.legendre.leggauss(12)
phi_values = 2*np.pi*np.arange(24)/24
cos_t, phi = [a.ravel() for a in
              np.meshgrid(nodes, phi_values, indexing='ij')]
weights = np.repeat(node_weights, 24)/(2*24)
sin_t = np.sqrt(1 - cos_t**2)
field = np.stack([sin_t*np.cos(phi), sin_t*np.sin(phi), cos_t], axis=1)
across1 = np.stack([cos_t*np.cos(phi), cos_t*np.sin(phi), -sin_t], axis=1)
across2 = np.stack([-np.sin(phi), np.cos(phi), 0*phi], axis=1)


def tensor_parts(eta):
    """w1^2 and w2^2 of the gradient tensor in field-fixed axes."""
    v = np.array([-(1 - eta)/2, -(1 + eta)/2, 1.0])

    def element(a, b):
        return np.sum(a*v*b, axis=1)
    w1sq = element(across1, field)**2 + element(across2, field)**2
    w2sq = ((element(across1, across1) - element(across2, across2))**2
            + 4*element(across1, across2)**2)
    return w1sq, w2sq


def second_order_shift(spin, cq, eta, larmor):
    w1sq, w2sq = tensor_parts(eta)
    a = cq/(2*spin*(2*spin - 1))
    return (-2*(a/larmor)**2*(spin*(spin + 1) - 0.75)
            * (w1sq - w2sq/8))


# Orientation averages of the tensor components.
for eta in (0.0, 0.5, 1.0):
    w1sq, w2sq = tensor_parts(eta)
    trace = 1.5*(1 + eta**2/3)
    assert abs(weights @ w1sq - trace/5) < 1e-12
    assert abs(weights @ w2sq - 4*trace/5) < 1e-12

# Powder formula against exact levels; the remainder is fourth order.
worst_relative = 0.0
for spin in (1.5, 2.5, 3.5, 4.5):
    for eta in (0.0, 0.5, 1.0):
        exact = weights @ exact_shift(spin, 0.01, eta, 1.0, field)
        predicted = formula_shift(spin, 0.01, eta, 1.0)
        worst_relative = max(worst_relative, abs(exact/predicted - 1))
assert worst_relative < 1e-3

# Doubling CQ must multiply the neglected part by 2^4, per orientation.
remainders = []
for cq in (0.02, 0.04):
    difference = (exact_shift(1.5, cq, 0.5, 1.0, field)
                  - second_order_shift(1.5, cq, 0.5, 1.0))
    remainders.append(np.max(np.abs(difference)))
remainder_ratio = remainders[1]/remainders[0]
assert abs(remainder_ratio - 16) < 0.3

# The 23Na example.
spin, cq, eta = 1.5, 2.0, 0.0
nu1, nu2 = 105.8, 211.6
ppm = 1e6
shift1 = ppm*formula_shift(spin, cq, eta, nu1)
shift2 = ppm*formula_shift(spin, cq, eta, nu2)
exact1 = ppm*(weights @ exact_shift(spin, cq, eta, nu1, field))
exact2 = ppm*(weights @ exact_shift(spin, cq, eta, nu2, field))
assert abs(shift1 - exact1) < 0.01 and abs(shift2 - exact2) < 0.01
assert round(exact1, 1) == -8.9
reversed_sign = ppm*(weights @ exact_shift(spin, -cq, eta, nu1, field))
assert abs(reversed_sign - exact1) < 1e-6

# Fast magic-angle spinning: average exact shifts over the rotor phase.
magic = np.arccos(1/np.sqrt(3))
phase = 2*np.pi*np.arange(32)/32


def spinning_shift(beta):
    axis = np.array([np.sin(beta), 0, np.cos(beta)])
    side = np.array([np.cos(beta), 0, -np.sin(beta)])
    other = np.array([0.0, 1.0, 0.0])
    cone = (np.cos(magic)*axis
            + np.sin(magic)*(np.cos(phase)[:, None]*side
                             + np.sin(phase)[:, None]*other))
    return ppm*np.mean(exact_shift(spin, cq, eta, nu1, cone))


betas = np.linspace(0, np.pi/2, 181)
spinning = np.array([spinning_shift(b) for b in betas])
x = np.cos(betas)
p4 = (35*x**4 - 30*x**2 + 3)/8
assert np.max(np.abs(spinning - shift1*(1 + 1.5*p4))) < 0.01
assert abs(spinning.min() - 2.5*shift1) < 0.01
assert abs(spinning.max() - 5/14*shift1) < 0.01


# Two-field separation from powder means of the central line alone.
def observed_centre(reference, delta_iso, coupling, asymmetry):
    larmor = reference*(1 + delta_iso/ppm)
    mean = weights @ exact_shift(spin, coupling, asymmetry, larmor, field)
    return ppm*(larmor*(1 + mean)/reference - 1)


def separate(d1, d2):
    iso = (nu2**2*d2 - nu1**2*d1)/(nu2**2 - nu1**2)
    slope = (d1 - d2)/(1/nu1**2 - 1/nu2**2)
    return iso, slope, np.sqrt(-40*slope/ppm)


true_iso = 4.0
centre1 = observed_centre(nu1, true_iso, cq, eta)
centre2 = observed_centre(nu2, true_iso, cq, eta)
read1, read2 = round(centre1, 2), round(centre2, 2)
found_iso, found_slope, found_pq = separate(read1, read2)
assert abs(found_iso - true_iso) < 0.02
assert abs(found_pq - cq) < 0.01

# A site with another eta but the same PQ gives the same two centres.
eta_b = 0.6
cq_b = cq/np.sqrt(1 + eta_b**2/3)
centre1_b = observed_centre(nu1, true_iso, cq_b, eta_b)
centre2_b = observed_centre(nu2, true_iso, cq_b, eta_b)
assert abs(centre1_b - centre1) < 0.01
assert abs(centre2_b - centre2) < 0.01

# Propagated reading errors against random sampling.
sigma = 0.1
sigma_iso = sigma*np.sqrt(nu1**4 + nu2**4)/(nu2**2 - nu1**2)
sigma_pq = found_pq*sigma/(np.sqrt(2)*abs(read2 - read1))
rng = np.random.default_rng(7)
noise = sigma*rng.standard_normal((2, 200000))
iso_draws, _, pq_draws = separate(read1 + noise[0], read2 + noise[1])
assert abs(np.std(iso_draws)/sigma_iso - 1) < 0.02
assert abs(np.std(pq_draws)/sigma_pq - 1) < 0.02

spin_factor = (spin*(spin + 1) - 0.75)/(spin**2*(2*spin - 1)**2)
print(f"Spin I: {spin}")
print(f"CQ: {cq:.1f} MHz; eta: {eta:.1f}")
print(f"Larmor frequencies: {nu1:.1f} and {nu2:.1f} MHz")
print(f"Spin factor: {spin_factor:.6f}")
print(f"CQ/nu0 at field 1: {cq/nu1:.6f}")
print(f"(CQ/nu0)^2 at field 1: {(cq/nu1)**2:.4e}")
print(f"delta_Q, formula, field 1: {shift1:.3f} ppm")
print(f"delta_Q, exact powder, field 1: {exact1:.3f} ppm")
print(f"delta_Q, formula, field 2: {shift2:.3f} ppm")
print(f"delta_Q, exact powder, field 2: {exact2:.3f} ppm")
print(f"delta_Q in frequency, field 1: {shift1*nu1:.1f} Hz")
print(f"delta_Q in frequency, field 2: {shift2*nu2:.1f} Hz")
print(f"Worst relative error, CQ/nu0 = 0.01: {worst_relative:.1e}")
print(f"Remainder ratio on doubling CQ: {remainder_ratio:.3f}")
print(f"Spinning crystallites, lowest shift: {spinning.min():.2f} ppm")
print(f"Spinning crystallites, highest shift: {spinning.max():.2f} ppm")
print(f"Chosen delta_iso: {true_iso:.2f} ppm")
print(f"Reading at field 1: {read1:.2f} ppm")
print(f"Reading at field 2: {read2:.2f} ppm")
print(f"Recovered delta_iso: {found_iso:.3f} ppm")
print(f"Recovered K: {found_slope:.0f} ppm MHz^2")
print(f"Recovered PQ: {found_pq:.3f} MHz")
print(f"Second site: eta {eta_b:.1f}, CQ {cq_b:.3f} MHz")
print(f"Second site, centre at field 1: {centre1_b:.2f} ppm")
print(f"Second site, centre at field 2: {centre2_b:.2f} ppm")
print(f"Assumed reading error: {sigma:.2f} ppm")
print(f"Error of delta_iso, formula: {sigma_iso:.3f} ppm")
print(f"Error of delta_iso, sampled: {np.std(iso_draws):.3f} ppm")
print(f"Error of PQ, formula: {sigma_pq:.4f} MHz")
print(f"Error of PQ, sampled: {np.std(pq_draws):.4f} MHz")
print("every check passed")
```

Running it gives:

```
Spin I: 1.5
CQ: 2.0 MHz; eta: 0.0
Larmor frequencies: 105.8 and 211.6 MHz
Spin factor: 0.333333
CQ/nu0 at field 1: 0.018904
(CQ/nu0)^2 at field 1: 3.5735e-04
delta_Q, formula, field 1: -8.934 ppm
delta_Q, exact powder, field 1: -8.933 ppm
delta_Q, formula, field 2: -2.233 ppm
delta_Q, exact powder, field 2: -2.233 ppm
delta_Q in frequency, field 1: -945.2 Hz
delta_Q in frequency, field 2: -472.6 Hz
Worst relative error, CQ/nu0 = 0.01: 9.5e-06
Remainder ratio on doubling CQ: 15.999
Spinning crystallites, lowest shift: -22.33 ppm
Spinning crystallites, highest shift: -3.19 ppm
Chosen delta_iso: 4.00 ppm
Reading at field 1: -4.93 ppm
Reading at field 2: 1.77 ppm
Recovered delta_iso: 4.003 ppm
Recovered K: -99997 ppm MHz^2
Recovered PQ: 2.000 MHz
Second site: eta 0.6, CQ 1.890 MHz
Second site, centre at field 1: -4.93 ppm
Second site, centre at field 2: 1.77 ppm
Assumed reading error: 0.10 ppm
Error of delta_iso, formula: 0.137 ppm
Error of delta_iso, sampled: 0.137 ppm
Error of PQ, formula: 0.0211 MHz
Error of PQ, sampled: 0.0211 MHz
every check passed
```
